# The Boundary Condition for a Dirac Atom in a Cavity: a numerical check

```python
"""
Result under test: an infinite Lorentz-scalar wall at r = R gives the radial
Dirac condition P(R) = Q(R), whereas P(R) = Q(R) = 0 admits no eigenfunction.

Hartree atomic units. P, Q: large and small radial functions; kappa: angular
quantum number; c: speed of light; Z: nuclear charge; V = -Z/r.
    c(Q' - kappa Q/r) + (V + c^2 - W) P = 0
   -c(P' + kappa P/r) + (V - c^2 - W) Q = 0
eps = W - c^2 is the energy without rest energy. A scalar wall of height U
changes the mass term c^2 to M = c^2 + U outside R.
The smallest residual ||(H-E)u||/||u|| with P(R)=Q(R)=0 should equal d, the
smallest shift for which regular solutions at E+d and E-d have equal Q/P at R.
"""
import numpy as np
from numpy.polynomial import legendre
from scipy.constants import fine_structure
from scipy.integrate import solve_ivp
from scipy.linalg import block_diag, eigh, null_space, qr, solve_triangular, svdvals
from scipy.optimize import brentq
from scipy.special import roots_jacobi

c = 1.0 / fine_structure
Z = 47.0
KAPPA = -1
R = 0.1
GAMMA = np.sqrt(KAPPA**2 - (Z / c)**2)


def edge_values(eps, radius=R, charge=Z, kappa=KAPPA, terms=170):
    """P and Q at the edge from the regular power series (common factor dropped)."""
    eps = np.asarray(eps, dtype=float)
    a = charge / c
    g = np.sqrt(kappa**2 - a**2)
    p = np.ones_like(eps)
    q = a / (g - kappa) * p
    P, Q = p, q
    for n in range(1, terms):
        b1 = -(eps + 2 * c**2) / c * radius * q
        b2 = eps / c * radius * p
        det = n * (n + 2 * g)
        p = ((g + n - kappa) * b1 - a * b2) / det
        q = ((g + n + kappa) * b2 + a * b1) / det
        P, Q = P + p, Q + q
    return P, Q


def levels(weight_p, weight_q, low, high, step=5.0):
    """Energies at which weight_p*P(R) + weight_q*Q(R) = 0."""
    def mismatch(e):
        P, Q = edge_values(e)
        return weight_p * P + weight_q * Q
    grid = np.arange(low, high, step)
    f = mismatch(grid)
    return [brentq(mismatch, grid[i], grid[i + 1], xtol=1e-10)
            for i in np.where(f[:-1] * f[1:] < 0)[0]]


def raw_basis(size):
    """Weighted samples of u and Hu for u = r^gamma times Legendre polynomials."""
    x, w = roots_jacobi(size + 4, 0.0, 2 * GAMMA - 2)
    r = (R * (1 + x) / 2)[:, None]
    s = np.sqrt(w * (R / 2)**(2 * GAMMA - 1))[:, None]
    L = legendre.legvander(x, size - 1)
    dL = np.column_stack([legendre.legval(x, legendre.legder(row)) * 2 / R
                          for row in np.eye(size)])
    values = block_diag(s * r * L, s * r * L)
    action = np.block([
        [-Z * s * L, c * s * (r * dL + (GAMMA - KAPPA) * L)],
        [-c * s * (r * dL + (GAMMA + KAPPA) * L), s * (-Z - 2 * c**2 * r) * L]])
    edge, zero = R**GAMMA * np.ones(size), np.zeros(size)
    return values, action, np.r_[edge, zero], np.r_[zero, edge]


def constrained_basis(size, both_zero):
    values, action, row_p, row_q = raw_basis(size)
    rows = np.array([row_p, row_q]) if both_zero else np.array([row_p - row_q])
    C = null_space(rows)
    ortho, tri = qr(values @ C, mode="economic")
    to_raw = solve_triangular(tri, C.T, trans="T").T
    acted = action @ to_raw
    H = ortho.T @ acted
    assert np.max(abs(H - H.T)) < 1e-8 * np.max(abs(H))
    energy, vector = eigh((H + H.T) / 2)
    return ortho, acted, energy, vector, row_p @ to_raw


def residual_floor(E):
    def cross(d):
        P1, Q1 = edge_values(E + d)
        P0, Q0 = edge_values(E - d)
        return P0 * Q1 - Q0 * P1
    grid = np.arange(1.0, 15000.0, 5.0)
    i = int(np.argmax(cross(grid) < 0))
    assert i > 0
    return brentq(cross, grid[i - 1], grid[i], xtol=1e-9)


def outside_wall(eps, U):
    """Q/P at R and M/c times outside norm/P(R)^2, for the decaying solution."""
    M = c**2 + U
    def rhs(x, y):
        rho, norm = y
        r = R + x * c / M
        w = eps + c**2 + Z / r
        drho = (2 * c * KAPPA / r * rho - (M - w) + (M + w) * rho**2) / M
        dnorm = -(1 + rho**2) + 2 * norm * (KAPPA * c / (r * M) + (M + w) * rho / M)
        return [drho, dnorm]
    sol = solve_ivp(rhs, (25.0, 0.0), [1.0, 1.0], method="DOP853",
                    rtol=1e-11, atol=1e-13)
    assert sol.success
    return sol.y[:, -1]


def least_transmission(eps, scalar, vector, length=0.01):
    """Smallest amplitude ratio across a wall layer, over all starting values."""
    def rhs(r, y):
        P, Q = y[:2], y[2:]
        v = -Z / r + vector
        return np.r_[-KAPPA * P / r - (eps + 2 * c**2 + scalar - v) * Q / c,
                     KAPPA * Q / r + (eps - scalar - v) * P / c]
    sol = solve_ivp(rhs, (R, R + length), [1.0, 0.0, 0.0, 1.0],
                    method="DOP853", rtol=1e-10, atol=1e-12)
    assert sol.success
    # The transfer determinant is one because the coefficient trace is zero.
    return 1.0 / svdvals(sol.y[:, -1].reshape(2, 2))[0]


print(f"speed of light c = {c:.6f} a.u.; c^2 = {c**2:.3f} hartree")
print(f"Z = {Z:.0f}, kappa = {KAPPA}, R = {R} bohr, gamma = {GAMMA:.6f}")

# Boundary form, without integrating by parts in the matrix elements.
values, action, row_p, row_q = raw_basis(20)
G = values.T @ action
surface = c * (np.outer(row_p, row_q) - np.outer(row_q, row_p))
assert np.max(abs(G - G.T - surface)) < 1e-8 * np.max(abs(surface))

# Cavity levels by two independent methods.
cavity = levels(1, -1, -3000, 4000)
ortho, acted, ritz, vectors, edge_p = constrained_basis(36, False)
for n, e in enumerate(cavity[:3], 1):
    nearest = ritz[np.argmin(abs(ritz - e))]
    assert abs(nearest - e) < 1e-5
    print(f"P=Q level {n}: series {e:.6f}, basis {nearest:.6f} hartree")
E1 = cavity[0]
k = np.argmin(abs(ritz - E1))
P_edge = abs(edge_p @ vectors[:, k])
print(f"lowest level: P(R)^2 = {P_edge**2:.6e} bohr^-1")
print(f"lowest level: density P^2+Q^2 at R = {2*P_edge**2:.6e} bohr^-1")
step = 0.01
ratios = [float(edge_values(E1 + t)[1] / edge_values(E1 + t)[0]) for t in (-step, step)]
slope = (ratios[1] - ratios[0]) / (2 * step)
assert abs(slope * c * P_edge**2 - 1) < 1e-4
print(f"d(Q/P)/dE at R = {slope:.6f} hartree^-1")
only_p = levels(1, 0, -3000, 4000)
only_q = levels(0, 1, -18000, 4000)
print(f"lowest two levels, P(R)=0 only: {only_p[0]:.4f}, {only_p[1]:.4f} hartree")
print(f"lowest two levels, Q(R)=0 only: {only_q[0]:.4f}, {only_q[1]:.4f} hartree")

# Approach to the unconfined ion.
free_ion = c**2 * (GAMMA - 1)
print(f"unconfined 1s energy = {free_ion:.6f} hartree")
shifts = []
for radius in (0.1, 0.15, 0.2):
    def gap(e):
        P, Q = edge_values(e, radius=radius)
        return Q - P
    shifts.append(brentq(gap, free_ion, free_ion + 100, xtol=1e-10) - free_ion)
    print(f"1s shift in P=Q cavity, R={radius:.2f} bohr: {shifts[-1]:.6f} hartree")
assert shifts[0] > 10 * shifts[1] > 0 and shifts[1] > 10 * shifts[2] > 0

# Finite scalar walls approaching the cavity limit.
coefficient = E1 + c**2 + Z / R + c * KAPPA / R
print(f"W - V(R) + c*kappa/R = {coefficient:.4f} hartree")
for factor in (10, 100, 1000):
    U = factor * c**2
    M = c**2 + U
    def join(e):
        P, Q = edge_values(e)
        return Q - outside_wall(e, U)[0] * P
    e = brentq(join, E1 - 20, E1 + 20, xtol=1e-10)
    rho, scaled_norm = outside_wall(e, U)
    predicted = -coefficient * c * P_edge**2 / M
    print(f"scalar U={factor} c^2: Q/P={rho:.7f}, first-order {1-coefficient/M:.7f}")
    print(f"  level shift {e-E1:.7f}, first-order {predicted:.7f} hartree")
    print(f"  outside norm / [c P(R)^2/M] = {scaled_norm:.6f}")
assert abs((rho - 1) * M / (-coefficient) - 1) < 5e-3
assert abs((e - E1) / predicted - 1) < 5e-3
assert abs(scaled_norm - 1) < 5e-3

# A vector wall does not damp the amplitude.
for factor in (10, 100):
    t = least_transmission(E1, 0.0, factor * c**2)
    assert t > 0.7
    print(f"vector wall {factor} c^2, 0.01 bohr: least amplitude ratio {t:.5f}")
t = least_transmission(E1, 10 * c**2, 0.0)
assert t < 1e-5
print(f"scalar wall 10 c^2, 0.01 bohr: least amplitude ratio {t:.3e}")

# Smallest residual at the cavity energy, with one and with two conditions.
floor = residual_floor(E1)
print(f"predicted both-zero residual floor d = {floor:.6f} hartree")
for size in (12, 24, 36):
    smallest = []
    for both_zero in (False, True):
        o, h, _, _, _ = constrained_basis(size, both_zero)
        smallest.append(svdvals(h - E1 * o)[-1])
    print(f"{size} functions each: residual P=Q {smallest[0]:.2e}, "
          f"both zero {smallest[1]:.6f} hartree")
assert smallest[0] < 1e-4
assert abs(smallest[1] / floor - 1) < 1e-6

# Matrix energies of the both-zero basis are not eigenvalues.
for size in (16, 32):
    o, h, energy, vec, _ = constrained_basis(size, True)
    for j in np.where(energy > -c**2)[0][:2]:
        res = np.linalg.norm((h - energy[j] * o) @ vec[:, j])
        bound = residual_floor(energy[j])
        assert res >= bound * (1 - 1e-7)
        print(f"both zero, {size} each: energy {energy[j]:.4f}, residual {res:.2f}, "
              f"floor {bound:.2f} hartree")

# Charge conjugation preserves the cavity condition.
Pc, Qc = edge_values(-E1 - 2 * c**2, charge=-Z, kappa=-KAPPA)
assert abs(Pc - Qc) < 1e-7 * (abs(Pc) + abs(Qc))

# Empty cavity: only the opposite wall sign puts a level inside the mass gap.
gap_grid = np.linspace(-2 * c**2 + 1, -1, 4000)
for kappa in (-1, -2):
    P, Q = edge_values(gap_grid, charge=0.0, kappa=kappa)
    assert not np.any((P - Q)[:-1] * (P - Q)[1:] <= 0)
P, Q = edge_values(gap_grid, charge=0.0)
crossings = np.where((P + Q)[:-1] * (P + Q)[1:] < 0)[0]
assert len(crossings) == 1
def opposite_wall(e):
    p, q = edge_values(e, charge=0.0)
    return p + q
i = crossings[0]
gap_level = brentq(opposite_wall, gap_grid[i], gap_grid[i + 1])
print(f"empty cavity, P=-Q: gap level W = {gap_level+c**2:.4f} hartree")

# Nonrelativistic limit: hard wall displaced outward by 1/(2c).
big_R = 10.0
print(f"displacement 1/(2c) = {1/(2*c):.7f} bohr")
bessel_zero = brentq(lambda x: np.sin(x) - x * np.cos(x), 4.0, 5.0)
for kappa, zero in ((-1, np.pi), (-2, bessel_zero)):
    hard = zero**2 / (2 * big_R**2)
    displaced = zero**2 / (2 * (big_R + 1 / (2 * c))**2)
    def free_cavity(e):
        P, Q = edge_values(e, radius=big_R, charge=0.0, kappa=kappa)
        return P - Q
    e = brentq(free_cavity, 0.99 * displaced, 1.01 * displaced, xtol=1e-14)
    assert abs(e / displaced - 1) < 10 / (c * big_R)**2
    assert abs(e / hard - 1) > 50 / (c * big_R)**2
    print(f"empty R=10 bohr, kappa={kappa}: Dirac {e:.9f} hartree")
    print(f"  hard wall {hard:.9f}, displaced wall {displaced:.9f} hartree")

print("ALL CHECKS PASSED")
```

It prints:

```
speed of light c = 137.035999 a.u.; c^2 = 18778.865 hartree
Z = 47, kappa = -1, R = 0.1 bohr, gamma = 0.939344
P=Q level 1: series -1131.010420, basis -1131.010420 hartree
P=Q level 2: series 270.129328, basis 270.129328 hartree
P=Q level 3: series 2115.243126, basis 2115.243126 hartree
lowest level: P(R)^2 = 1.781551e-02 bohr^-1
lowest level: density P^2+Q^2 at R = 3.563101e-02 bohr^-1
d(Q/P)/dE at R = 0.409613 hartree^-1
lowest two levels, P(R)=0 only: -1128.3331, 340.2537 hartree
lowest two levels, Q(R)=0 only: -1157.9707, -404.2621 hartree
unconfined 1s energy = -1139.044765 hartree
1s shift in P=Q cavity, R=0.10 bohr: 8.034346 hartree
1s shift in P=Q cavity, R=0.15 bohr: 0.165823 hartree
1s shift in P=Q cavity, R=0.20 bohr: 0.002681 hartree
W - V(R) + c*kappa/R = 16747.4947 hartree
scalar U=10 c^2: Q/P=0.9219273, first-order 0.9189248
  level shift -0.2052095, first-order -0.1979341 hartree
  outside norm / [c P(R)^2/M] = 0.928533
scalar U=100 c^2: Q/P=0.9912085, first-order 0.9911700
  level shift -0.0216367, first-order -0.0215572 hartree
  outside norm / [c P(R)^2/M] = 0.991292
scalar U=1000 c^2: Q/P=0.9991095, first-order 0.9991091
  level shift -0.0021759, first-order -0.0021751 hartree
  outside norm / [c P(R)^2/M] = 0.999110
vector wall 10 c^2, 0.01 bohr: least amplitude ratio 0.97139
vector wall 100 c^2, 0.01 bohr: least amplitude ratio 0.99416
scalar wall 10 c^2, 0.01 bohr: least amplitude ratio 2.998e-07
predicted both-zero residual floor d = 171.690243 hartree
12 functions each: residual P=Q 4.91e-04, both zero 171.690243 hartree
24 functions each: residual P=Q 2.06e-11, both zero 171.690243 hartree
36 functions each: residual P=Q 2.08e-11, both zero 171.690243 hartree
both zero, 16 each: energy -1130.9600, residual 1691.21, floor 171.69 hartree
both zero, 16 each: energy 268.2796, residual 9043.83, floor 791.17 hartree
both zero, 32 each: energy -1129.9589, residual 3087.85, floor 171.62 hartree
both zero, 32 each: energy 297.2468, residual 16003.12, floor 783.01 hartree
empty cavity, P=-Q: gap level W = -1424.4640 hartree
displacement 1/(2c) = 0.0036487 bohr
empty R=10 bohr, kappa=-1: Dirac 0.049311953 hartree
  hard wall 0.049348022, displaced wall 0.049312031 hartree
empty R=10 bohr, kappa=-2: Dirac 0.100879689 hartree
  hard wall 0.100953643, displaced wall 0.100880014 hartree
ALL CHECKS PASSED
```
